# Electron counting in solids: the generalised 8−N rule

The valence electrons of an atom are the s and p electrons of its outer shell; filled d shells belong to the core. The numbers used below are 1 for Li, 2 for Mg and Ca, 3 for Al and Ga, 4 for Si and Ge, 5 for N and As, and 6 for O and Se. Electrons are independent, each spatial orbital holds two of them, and orbitals on different atoms are taken to be orthogonal, as in Hückel theory. A bond is a pair of electrons in an orbital shared by two atoms, and two atoms are joined by at most one bond. The formulas in the examples specify compositions, and the bond numbers found for them are those that the stated premises require.

## Problem 1. Four hybrids and the octet

An atom has one s orbital of energy $\varepsilon_s$ and three p orbitals of energy $\varepsilon_p=\varepsilon_s+\Delta$, with $\Delta>0$. Let $\mathbf t_1,\dots,\mathbf t_4$ be unit vectors to the corners of a regular tetrahedron, so that $\mathbf t_i\cdot\mathbf t_j=-1/3$ for $i\ne j$. With $|p_j\rangle$ the p orbital directed along $\mathbf t_j$, define the hybrids

$$|h_j\rangle=\tfrac12\left(|s\rangle+\sqrt3\,|p_j\rangle\right).$$

(a) Show that they are orthonormal, and find the atomic Hamiltonian in this basis.

(b) In a network of like atoms, each hybrid is either coupled to one hybrid of a neighbour by a matrix element $-V$, with $V>0$, or has no partner. Drop the coupling between hybrids of the same atom. Fill the bonding and nonbonding levels and leave the antibonding levels empty. How many bonds $b$ does a neutral atom with $N$ valence electrons form?

**Solution.** (a) Since $\langle p_i|p_j\rangle=\mathbf t_i\cdot\mathbf t_j$, the overlap is $(1+3\,\mathbf t_i\cdot\mathbf t_j)/4=\delta_{ij}$. In the same way,

$$\langle h_i|H_{\rm at}|h_j\rangle=\tfrac14\left(\varepsilon_s+3\varepsilon_p\,\mathbf t_i\cdot\mathbf t_j\right)=\varepsilon_p\delta_{ij}-\frac{\Delta}{4}.\tag{1}$$

The four vectors sum to zero, so $|s\rangle=\frac12\sum_j|h_j\rangle$, and Eq. (1) is the matrix of $\varepsilon_p-\Delta|s\rangle\langle s|$. Each hybrid has the mean energy $\varepsilon_h=\varepsilon_p-\Delta/4$.

(b) Two coupled hybrids give a bonding level at $\varepsilon_h-V$ and an antibonding level at $\varepsilon_h+V$. The bonding orbital has equal weight on both atoms, so its pair places one electron on each. A hybrid without a partner stays at $\varepsilon_h$ and holds a lone pair. An atom with $b$ bonds therefore carries $b+2(4-b)$ electrons. Setting this equal to $N$ gives

$$b=8-N,\qquad 4\le N\le8.\tag{2}$$

This is the 8−N rule. Each of the four hybrids takes part in one filled pair, shared or unshared, and this condition is what a *closed octet* means below.

## Problem 2. The count when the electrons are delocalised

Restore the coupling between hybrids of the same atom. Take any network of $M$ like atoms with $B$ bonds and $L$ unpartnered hybrids. Find a condition under which a gap separates the lowest $B+L$ levels from the rest, and find the number of electrons per atom that fills these levels.

**Solution.** Measure energies from $\varepsilon_p$. Let $P$ be the projector onto all the s orbitals. Let $S$ be the operator that exchanges the two hybrids of each bond and gives zero on an unpartnered hybrid. By Eq. (1), the Hamiltonian takes the Weaire–Thorpe form

$$H=-VS-\Delta P.\tag{3}$$

The term $-VS$ has the eigenvalue $-V$ with multiplicity $B$, the eigenvalue 0 with multiplicity $L$, and the eigenvalue $+V$ with multiplicity $B$. These exhaust the basis, because $2B+L=4M$.

The term $-\Delta P$ has the eigenvalues $-\Delta$ and 0. By Weyl's inequality for Hermitian matrices, adding it lowers each eigenvalue, taken in ascending order, by an amount between 0 and $\Delta$. The highest $B$ levels thus lie at or above $V-\Delta$. The remaining levels lie at or below 0, and at or below $-V$ if $L=0$. The gap between the two groups obeys

$$E_g\ge V-\Delta\quad(L>0),\qquad E_g\ge2\left(V-\frac\Delta2\right)\quad(L=0).\tag{4}$$

A gap is guaranteed for $V>\Delta$ in the first case and for $V>\Delta/2$ in the second. The levels below it hold

$$2(B+L)=8M-2B=M(8-\bar b)$$

electrons, where $\bar b=2B/M$ is the mean number of bonds per atom. They are filled, with the upper levels empty, when $N=8-\bar b$. Equation (2) thus holds for the mean bond number without localised eigenstates, and the argument has made no use of periodicity.

## Problem 3. A polar bond

A cation hybrid of energy $\varepsilon_C$ and an anion hybrid of energy $\varepsilon_A=\varepsilon_C-2D$, with $D\ge0$, are coupled by $-V$. Find the populations of the two hybrids when the lower level is filled. Then find the charge of a cation with $e_C$ valence electrons that forms four such bonds, treated as independent, and keeps no other electrons.

**Solution.** Measured from the mean of the two hybrid energies, and with the cation first, the Hamiltonian is

$$H_b=\begin{pmatrix}D&-V\\-V&-D\end{pmatrix},\qquad H_b^2=W^2,\qquad W=\sqrt{D^2+V^2}.$$

Its levels are $\pm W$, and the projector onto the lower one is $\frac12(1-H_b/W)$. The populations are twice the diagonal elements of this projector:

$$n_A=1+\alpha_p,\qquad n_C=1-\alpha_p,\qquad \alpha_p=\frac{D}{W}.\tag{5}$$

In units of the elementary charge, the cation carries $Q_C=e_C-4(1-\alpha_p)$. For $e_C=3$ this runs from $-1$ at polarity $\alpha_p=0$ to $+3$ as $\alpha_p\to1$. A model III–V semiconductor with the assumed values $D$ = 1.5 eV and $V$ = 3 eV has $\alpha_p$ = 0.447 and $Q_C$ = 0.789.

The charge changes continuously with $D$, while the number of filled levels stays at one per bond. As $\alpha_p\to1$ the bonding orbital turns into a lone pair on the anion. A cation–anion bond and an anion lone pair therefore make the same contribution to the anion's octet: each uses one of its hybrids and two electrons.

## Problem 4. The generalised rule

A compound $\mathrm C_m\mathrm A_n$ consists of cations C with $e_C$ and anions A with $e_A$ valence electrons, both counted for the neutral atoms. Make two assumptions.

1. Every anion has a closed octet. Each of its four hybrids takes part in an anion–anion bond or a cation–anion bond, or holds a lone pair.
2. All other valence electrons stay with the cations, in cation–cation bonds or in nonbonding orbitals.

Let AA be the mean number of anion–anion bonds in which an anion takes part. Let CC be the mean number of electrons kept per cation under the second assumption: a cation–cation bond counts one for each partner, and a cation lone pair counts two. Relate AA and CC to the valence electron concentration per anion,

$$\mathrm{VEC}_A=\frac{me_C+ne_A}{n}.$$

**Solution.** Per formula unit, let there be $B_{AA}$ anion–anion bonds, $B_{CA}$ cation–anion bonds and $L_A$ anion lone pairs. An anion–anion bond uses two anion hybrids and each of the other pairs uses one, so

$$4n=2B_{AA}+B_{CA}+L_A.\tag{6}$$

Counting every valence electron once gives

$$me_C+ne_A=2B_{AA}+2B_{CA}+2L_A+m\,\mathrm{CC}.\tag{7}$$

Subtract twice Eq. (6) from Eq. (7). Both $B_{CA}$ and $L_A$ cancel:

$$me_C+ne_A-8n=m\,\mathrm{CC}-2B_{AA}.$$

Each anion–anion bond has two ends, so $2B_{AA}=n\,\mathrm{AA}$. Division by $n$ gives the **generalised 8−N rule**,

$$\boxed{\mathrm{VEC}_A=8+\frac mn\,\mathrm{CC}-\mathrm{AA}}\tag{8}$$

Neither the polarity nor the number of cation–anion bonds appears in it. For $m=0$ it reduces to Eq. (2).

Since AA and CC cannot be negative, compositions fall into three classes. If $\mathrm{VEC}_A<8$, anion–anion bonds must be present, and the compound is *polyanionic*. If $\mathrm{VEC}_A>8$, the cations must keep electrons, and it is *polycationic*. If $\mathrm{VEC}_A=8$, then $n\,\mathrm{AA}=m\,\mathrm{CC}$; the case in which both vanish is a *normal valence compound*.

Equation (6) also gives $\mathrm{AA}\le4$. Together with $\mathrm{CC}\ge0$, this shows that the two assumptions cannot be met unless $\mathrm{VEC}_A\ge4$.

## Problem 5. The Zintl–Klemm limit

(a) Let the cations keep no electrons, and let all cation–anion bonds reach the polar limit $\alpha_p\to1$. Find the numbers of bonds and lone pairs per anion.

(b) Apply Eq. (8) to GaAs, Si₃N₄, Mg₂Si, CaSi, CaSi₂, GaSe and GeSe, with the element written last as the anion. Take $\mathrm{CC}=0$ when $\mathrm{VEC}_A\le8$ and $\mathrm{AA}=0$ when $\mathrm{VEC}_A>8$.

**Solution.** (a) By Eq. (5), the cations now have no valence population. The anions receive $q=me_C/n$ electrons each on average, and so hold $N^*=e_A+q=\mathrm{VEC}_A$ electrons. Every cation–anion pair has become a lone pair. Equations (8) and (6) give

$$\mathrm{AA}=8-N^*,\qquad \frac{L_A}{n}=4-\mathrm{AA}=N^*-4.\tag{9}$$

This is the **Zintl–Klemm rule**: the ion $\mathrm A^{q-}$ has the bonds and lone pairs of a neutral atom with the same number of valence electrons. The first relation needs no more than $\mathrm{CC}=0$, so it also holds at finite polarity. There $-q$ is a formal charge, and the populations follow from Eq. (5).

(b) The counts are as follows.

| Composition | $\mathrm{VEC}_A$ | AA | CC | Class |
|---|---|---|---|---|
| GaAs | 8 | 0 | 0 | normal valence |
| Si₃N₄ | 8 | 0 | 0 | normal valence |
| Mg₂Si | 8 | 0 | 0 | normal valence |
| CaSi | 6 | 2 | 0 | polyanionic |
| CaSi₂ | 5 | 3 | 0 | polyanionic |
| GaSe | 9 | 0 | 1 | polycationic |
| GeSe | 10 | 0 | 2 | polycationic |

If all silicon atoms in a compound have the same number of bonds, the three silicides contain unlinked $\mathrm{Si}^{4-}$, chains or rings of $\mathrm{Si}^{2-}$, and finite clusters or extended nets of three-connected $\mathrm{Si}^{-}$, respectively. The rule fixes mean values and leaves their realisation open. The value $\mathrm{CC}=1$ for GaSe is met by one Ga–Ga bond at every cation, and equally by a lone pair on every second cation.

## Problem 6. Tetrahedral structures and the Grimm–Sommerfeld limit

Call a framework of $M$ atoms *tetrahedral* if every atom in it, cation or anion, has four hybrids, each of which takes part in a bond within the framework or holds a lone pair. Let the framework hold $Z$ valence electrons, and define $\mathrm{VEC}=Z/M$.

(a) Find the numbers of nonbonding orbitals and of bonds per atom.

(b) Find the condition for every atom to have four bonds.

(c) Place the atoms on a four-connected net of $M_s$ sites, of which $M_v=M_s-M$ are vacant. Neighbouring atoms are bonded, and each hybrid that points at a vacancy holds a lone pair. Find the number of electrons per site.

**Solution.** (a) With $B$ bonds and $L$ lone pairs, the orbital and electron balances are $4M=2B+L$ and $Z=2B+2L$. Their solution is $L=Z-4M$ and $2B=8M-Z$, or

$$\boxed{\frac LM=\mathrm{VEC}-4,\qquad \frac{2B}{M}=8-\mathrm{VEC}}\tag{10}$$

A tetrahedral framework thus has $\mathrm{VEC}-4$ nonbonding orbitals per atom, and it requires $\mathrm{VEC}\ge4$. If the following compositions form tetrahedral frameworks, their counts per formula unit are these.

| Composition | VEC | Lone pairs | Bonds |
|---|---|---|---|
| GaAs | 4 | 0 | 4 |
| GaSe | 4.50 | 1 | 7/2 |
| Si₃N₄ | 4.57 | 4 | 12 |
| Ga₂Se₃ | 4.80 | 4 | 8 |
| SiO₂ | 5.33 | 4 | 4 |

For GaSe with $\mathrm{AA}=0$ and the lone pair on selenium, $\mathrm{CC}=1$ assigns half a bond per formula unit to Ga–Ga, which leaves three Ga–Se bonds.

(b) Every atom has four bonds when $L=0$, that is, when

$$\mathrm{VEC}=4.$$

This is the **Grimm–Sommerfeld rule**. For a compound CA it reads $e_C+e_A=8$, which is met by the IV–IV, III–V, II–VI and I–VII combinations. For $\mathrm C_m\mathrm A_n$ it means $\mathrm{VEC}_A=4(1+m/n)$, and Eq. (8) becomes

$$\mathrm{AA}-\frac mn\,\mathrm{CC}=4\left(1-\frac mn\right).$$

A fully four-bonded binary compound with $m\ne n$ must therefore contain bonds between like atoms.

(c) The net has $2M_s$ links. A link between two atoms holds a bonding pair, and a link between an atom and a vacancy holds a lone pair. A link between two vacancies holds no electrons. If there are $B_{vv}$ links of this last kind, then $Z=2(2M_s-B_{vv})$, and

$$\frac{Z}{M+M_v}=4-\frac{2B_{vv}}{M_s}.\tag{11}$$

Provided that no two vacancies are neighbours, the Grimm–Sommerfeld value 4 is recovered by counting each vacancy as an atom with zero valence electrons. In that case $L=4M_v$, and Eq. (10) gives $M_v/M=(\mathrm{VEC}-4)/4$. The four lone pairs of Ga₂Se₃ then correspond to one vacancy per formula unit, and the count per site is $(2\cdot3+3\cdot6+0)/6=4$.

## Problem 7. Bands of the diamond net

The diamond net is a face-centred cubic lattice of cube edge $a$ with two atoms per primitive cell. Atom 1 lies at the origin and has neighbours of type 2 at

$$\mathbf d_j=\frac a4(1,1,1),\ \frac a4(1,-1,-1),\ \frac a4(-1,1,-1),\ \frac a4(-1,-1,1).$$

The hybrids of atom 1 point along $\mathbf d_j$ and those of atom 2 along $-\mathbf d_j$. Find the eight bands of the Hamiltonian (3), and the gap above the lowest four.

**Solution.** Form Bloch sums of wave vector $\mathbf k$ with phases referred to the atomic positions. The operator $S$ connects hybrid $j$ of atom 1 to hybrid $j$ of atom 2 with the element $e^{i\mathbf k\cdot\mathbf d_j}$. It has zero trace, and $S^2=1$ because every hybrid has a partner. Each s orbital has the amplitude $1/2$ on each hybrid of its atom, so

$$\langle s_1|S|s_2\rangle=\frac14\sum_je^{i\mathbf k\cdot\mathbf d_j},\qquad g(\mathbf k)=\left|\langle s_1|S|s_2\rangle\right|\le1.$$

Within the two-dimensional space of s orbitals, $PSP$ thus has the eigenvalues $x=\pm g$. Let $u$ be a corresponding eigenvector. Then $Pu=u$ and $PSu=xu$, and therefore

$$Hu=-\Delta u-V\,Su,\qquad H\,Su=-(V+\Delta x)\,u.$$

For $g<1$ the vectors $u$ and $Su$ are independent and span an invariant plane. The secular equation in this plane is $E^2+\Delta E-V^2-\Delta Vx=0$, with the roots

$$E_\pm(x)=-\frac\Delta2\pm\sqrt{\frac{\Delta^2}{4}+V^2+\Delta Vx},\qquad x=\pm g.\tag{12}$$

The two planes account for four bands. On their four-dimensional orthogonal complement $P$ vanishes, so $H=-VS$. The trace of $S$ is zero on each plane and hence on the complement. The other four bands are therefore flat, two at $-V$ and two at $+V$. The same expressions hold at $g=1$ by continuity.

As $x$ runs from $-1$ to 1, the square root rises from $|V-\Delta/2|$ to $V+\Delta/2$. It follows that $E_-\le-V\le E_+$. The lowest four bands are the two $E_-$ bands and the flat pair at $-V$, and they extend from $-V-\Delta$ to $-V$. The fifth band is $E_+(-g)$. It reaches its minimum, the larger of $V-\Delta$ and $-V$, at $\mathbf k=0$, where $g=1$. Hence

$$E_g=2\max\left(V-\frac\Delta2,\,0\right).\tag{13}$$

For $V>\Delta/2$ the diamond net attains the bound (4). Its lowest four bands hold eight electrons per cell, or four per atom, which is the Grimm–Sommerfeld count.

## Problem 8. LiAl with a diamond net of Al⁻

Treat LiAl as a compound with lithium as the cation and aluminium as the anion.

(a) Find AA and CC under the assumptions of Problem 4, and decide which atoms can form a tetrahedral framework.

(b) Put aluminium on a diamond net with an assumed cube edge $a$ = 0.64 nm, and put lithium on a copy of that net shifted by $(a/2)(1,1,1)$. Compare the number of nearest neighbours of an aluminium atom with AA.

(c) Describe the aluminium net by Eq. (3), with lithium supplying electrons but no orbitals. Use the assumed values $\Delta$ = 4.5 eV and $V$ = 2.5 eV. Find the bands, the gap and the charge on aluminium. Repeat the gap calculation for an assumed weaker coupling $V$ = 2 eV.

(d) Examine octet closure in $\mathrm{Li}_{1-\delta}\mathrm{Al}$ with $\delta$ = 0.01. Then find the lithium content $z$ that closes all octets in $\mathrm{Li}_z\mathrm{Al}_{1-y}$, where a fraction $y$ of the aluminium sites is vacant, no two vacancies are neighbours, and $\mathrm{CC}=0$.

**Solution.** (a) With $m=n=1$, $e_C=1$ and $e_A=3$, we have $\mathrm{VEC}_A=4$. Equation (8) gives $\mathrm{AA}=4+\mathrm{CC}$. Since $\mathrm{AA}\le4$ and $\mathrm{CC}\ge0$, the solution is unique:

$$\mathrm{CC}=0,\qquad \mathrm{AA}=4.$$

Equation (6) then gives $B_{CA}=L_A=0$. Octet closure thus forces the Zintl–Klemm description $\mathrm{Li}^+\mathrm{Al}^-$, in which $\mathrm{Al}^-$ has the $N^*=4$ electrons of a silicon atom, four bonds and no lone pair. Any four-connected net meets this requirement, and the diamond net is one of them.

Averaged over both elements, $\mathrm{VEC}=2$, for which Eq. (10) would give a negative number of lone pairs. Lithium and aluminium together cannot form a tetrahedral framework. The aluminium atoms with the donated electrons have $\mathrm{VEC}=4$, so this partial structure is at the Grimm–Sommerfeld limit.

(b) The aluminium atom at the origin has aluminium neighbours at $\mathbf d_j$. The point $-\mathbf d_1=\mathbf d_1-(a/2)(1,1,1)$ is a lithium site, because $a(1,1,1)$ is a lattice vector. The other points $-\mathbf d_j$ differ from it by lattice vectors and are lithium sites too. The atom therefore has eight nearest neighbours, four of each element, at the distance $\sqrt3\,a/4$ = 0.277 nm in this model. The value $\mathrm{AA}=4$ counts its bonds to aluminium, which are half of its nearest-neighbour contacts.

(c) A primitive cell contains two formula units and $2(1+3)=8$ electrons, which fill the lowest four bands. The flat bands lie at ±2.5 eV. Equation (12) gives the other bands, in eV relative to $\varepsilon_p$:

| $\mathbf k$ | $g$ | $E_-(g)$ | $E_-(-g)$ | $E_+(-g)$ | $E_+(g)$ |
|---|---|---|---|---|---|
| 0 | 1 | -7.00 | -2.50 | -2.00 | 2.50 |
| $(\pi/a)(1,1,1)$ | 1/2 | -6.37 | -4.63 | 0.13 | 1.87 |
| $(2\pi/a)(1,0,0)$ | 0 | -5.61 | -5.61 | 1.11 | 1.11 |

The filled bands have the total width $\Delta$ = 4.5 eV, and Eq. (13) gives a gap of 0.50 eV. Inversion through a bond centre exchanges the two aluminium atoms, so they share the eight electrons equally. Each has a population of 4 and a charge of $-1$.

The weaker coupling has $V<\Delta/2$. The fifth band then touches the filled bands at $\mathbf k=0$, and the gap is zero, although the electron count and the net are unchanged. These energies belong to the model: the count fixes the number of filled bands, while the existence of a gap depends on $V/\Delta$.

(d) In $\mathrm{Li}_{1-\delta}\mathrm{Al}$ we have $\mathrm{VEC}_A=4-\delta<4$, so by Problem 4 the octets cannot all be closed. With the bands of part (c) held fixed, the lowest four bands contain $\delta$ holes per aluminium atom. A cube of edge $a$ contains eight aluminium atoms, so the hole density of the model is $8\delta/a^3$ = 3.1 × 10²⁰ cm⁻³.

For $\mathrm{Li}_z\mathrm{Al}_{1-y}$, Eq. (11) requires four electrons per site of the aluminium net. Thus $z+3(1-y)=4$, or

$$z=1+3y.$$

Each vacancy needs three additional lithium atoms to replace the three electrons of the missing aluminium. The Zintl–Klemm rule (9) gives

$$\mathrm{AA}=8-3-\frac{1+3y}{1-y}=\frac{4-8y}{1-y}.$$

A direct count on the net agrees. Each vacancy removes four bonds, which leaves $2-4y$ bonds per site, and their ends are shared among $1-y$ atoms. At $y=0$ the result is $z=1$ and $\mathrm{AA}=4$: LiAl is the composition at which a complete diamond net of $\mathrm{Al}^-$ has closed octets.